# Electron Count, Bonds and Lone Pairs of Silicon in CaSi2: a numerical check

```python
"""Zintl count for CaSi2, tested by Hartree-Fock calculations.
Result under test: with N valence electrons (formal charge included), an octet
atom forms b = 8 - N single bonds and keeps l = N - 4 lone pairs. In CaSi2 the
two Ca 4s electrons give N = 5 for each Si, hence b = 3 and l = 1.
Bonds and lone pairs are counted from Boys-localized orbitals; the share of an
atom in an orbital is its weight in orthonormal intrinsic atomic orbitals (IAO).
For P(SiH3)3 the localization stops short of the most compact orbitals, so the
printed shares are not those of its converged lone pair and bonds; the count of
three bonds and one lone pair is unaffected.
t is the Fock matrix element between lone pairs on neighbouring Si atoms.
Lengths are in nm in the input and output, energies in eV in the output.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize
from pyscf import gto, scf, lo, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9
BASIS = "def2-svp"
CORE_ORBITALS = {"H": 0, "Si": 5, "P": 5, "S": 5, "Cl": 5, "Ca": 9}
VALENCE = {"Si": 4, "P": 5, "S": 6, "Cl": 7, "Ca": 2}

D_SISI, D_SIH, D_CASI, ANGLE = 0.24, 0.148, 0.30, 104.0


def pyramid(angle_deg):
    """Three unit vectors with equal mutual angles; the lone pair is along +z."""
    s = 2 / np.sqrt(3) * np.sin(np.radians(angle_deg) / 2)
    c = np.sqrt(1 - s * s)
    phi = 2 * np.pi * np.arange(3) / 3
    return np.array([s * np.cos(phi), s * np.sin(phi), -c * np.ones(3)]).T


def solve(atoms, charge=0):
    """Closed-shell Hartree-Fock; positions in nm."""
    mol = gto.M(atom=[(a, tuple(np.array(x) / BOHR_NM)) for a, x in atoms],
                unit="Bohr", basis=BASIS, charge=charge, verbose=0)
    mf = scf.RHF(mol).density_fit()
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    return mol, mf


def localize(mol, mf):
    """Localized valence orbitals, atomic shares, bond indices, IAO charges."""
    overlap = mol.intor("int1e_ovlp")
    occ = mf.mo_coeff[:, mf.mo_occ > 0]
    ncore = sum(CORE_ORBITALS[mol.atom_symbol(i)] for i in range(mol.natm))
    orbitals = lo.Boys(mol, occ[:, ncore:]).kernel()
    iao = lo.vec_lowdin(lo.iao.iao(mol, occ), overlap)
    ranges = lo.iao.reference_mol(mol).aoslice_by_atom()[:, 2:]
    weights = (iao.T @ overlap @ orbitals) ** 2
    shares = np.array([weights[a:b].sum(axis=0) for a, b in ranges]).T
    assert np.allclose(shares.sum(axis=1), 1, atol=1e-5)
    x = iao.T @ overlap @ occ
    dm = 2 * x @ x.T
    index = np.array([[np.sum(dm[a:b, c:d] ** 2) for c, d in ranges]
                      for a, b in ranges])
    charges = mol.atom_charges() - np.array(
        [np.trace(dm[a:b, a:b]) for a, b in ranges])
    return orbitals, shares, index, charges


def count(shares, centre=0):
    """Numbers of two-centre bonds and of lone pairs at one atom."""
    w = shares[:, centre]
    return int(np.sum((w > 0.2) & (w <= 0.8))), int(np.sum(w > 0.8))


def trisilyl(symbol, d):
    """Central atom with three staggered SiH3 groups."""
    atoms = [(symbol, np.zeros(3))]
    for u in pyramid(ANGLE):
        e1 = np.array([0, 0, 1.0]) - u[2] * u
        e1 /= np.linalg.norm(e1)
        e2 = np.cross(u, e1)
        atoms.append(("Si", d * u))
        for phi in np.radians([60, 180, 300]):
            v = u / 3 + np.sqrt(8) / 3 * (np.cos(phi) * e1 + np.sin(phi) * e2)
            atoms.append(("H", d * u + D_SIH * v))
    return atoms


print("Level: Hartree-Fock, basis", BASIS)
print(f"Input Si-Si {D_SISI:.3f} nm, Si-H {D_SIH:.3f} nm, Ca-Si {D_CASI:.3f} nm")
print(f"Input bond angle in the layer: {ANGLE:.1f} degrees")

# Formal electron count of the formula unit
total = VALENCE["Ca"] + 2 * VALENCE["Si"]
n_si = total // 2
solutions = [(b, l) for b in range(5) for l in range(5)
             if b + l == 4 and b + 2 * l == n_si]
assert solutions == [(8 - n_si, n_si - 4)]
b_si, l_si = solutions[0]
print("Valence electrons per CaSi2:", total, "; per Si after transfer:", n_si)
print("Octet count per Si: bonds", b_si, ", lone pairs", l_si)

# Why calcium gives two electrons and not three
energies = []
for q in range(4):
    atom = gto.M(atom="Ca 0 0 0", basis=BASIS, charge=q, spin=q % 2, verbose=0)
    mf_atom = scf.UHF(atom)
    mf_atom.max_cycle = 200
    energies.append(mf_atom.kernel())
    assert mf_atom.converged
ionization = np.diff(energies) * EV
assert ionization[2] > 3 * ionization[1] > 3 * ionization[0] > 0
for i, value in enumerate(ionization, 1):
    print(f"Ca ionization energy {i}: {value:.2f} eV")

# The octet count against localized orbitals, for N = 4, 5, 6 and 7
tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
half = np.radians(46)
cases = [
    ("SiH4", [("Si", np.zeros(3))] + [("H", D_SIH * v) for v in tetra], 0),
    ("[Si(SiH3)3]-", trisilyl("Si", D_SISI), -1),
    ("P(SiH3)3", trisilyl("P", 0.225), 0),
    ("H2S", [("S", np.zeros(3))] + [("H", 0.134 * np.array(
        [s * np.sin(half), 0, np.cos(half)])) for s in (1, -1)], 0),
    ("HCl", [("Cl", np.zeros(3)), ("H", np.array([0, 0, 0.128]))], 0),
]
for name, atoms, charge in cases:
    mol, mf = solve(atoms, charge)
    _, shares, index, _ = localize(mol, mf)
    n = VALENCE[atoms[0][0]] - charge
    bonds, lones = count(shares)
    print(f"{name}: N = {n}, bonds found {bonds}, lone pairs found {lones}")
    assert (bonds, lones) == (8 - n, n - 4), name
    if name in ("[Si(SiH3)3]-", "P(SiH3)3"):
        neighbours = [i for i in range(1, mol.natm) if mol.atom_symbol(i) == "Si"]
        links = index[0, neighbours]
        assert np.all((links > 0.7) & (links < 1.2))
        w = shares[:, 0]
        print(f"  mean bond index to the three Si: {links.mean():.3f}")
        print(f"  largest share of centre in one orbital (localization may be incomplete): {w.max():.3f}")
        print(f"  mean share of centre in a bond (localization may be incomplete): {w[(w > .2) & (w <= .8)].mean():.3f}")

# Control: the same framework with two electrons fewer
mol, mf = solve(trisilyl("Si", D_SISI), 1)
bonds, lones = count(localize(mol, mf)[1])
print(f"Control [Si(SiH3)3]+: bonds found {bonds}, lone pairs found {lones}")
assert (bonds, lones) == (3, 0)


# Shape with and without a lone pair
def optimize(symbol, charge, r_start):
    """Optimize bond length and tilt of a threefold XH3 unit (atomic units)."""
    phi = 2 * np.pi * np.arange(3) / 3
    start = np.array([r_start / BOHR_NM, np.radians(72)])
    scale = 2.0
    memory = {"dm": None}

    def energy_and_slope(x):
        r, tilt = start + scale * x
        unit = np.array([np.sin(tilt) * np.cos(phi), np.sin(tilt) * np.sin(phi),
                         -np.cos(tilt) * np.ones(3)]).T
        turn = np.array([np.cos(tilt) * np.cos(phi), np.cos(tilt) * np.sin(phi),
                         np.sin(tilt) * np.ones(3)]).T
        mol = gto.M(atom=[(symbol, (0, 0, 0))] + [("H", tuple(r * u)) for u in unit],
                    unit="Bohr", basis=BASIS, charge=charge, verbose=0)
        mf = scf.RHF(mol)
        e = mf.kernel(dm0=memory["dm"])
        assert mf.converged
        memory["dm"] = mf.make_rdm1()
        g = mf.nuc_grad_method().kernel()[1:]
        return e, scale * np.array([np.sum(g * unit), r * np.sum(g * turn)])

    result = minimize(energy_and_slope, np.zeros(2), jac=True, method="BFGS",
                      options={"gtol": 2e-4})
    assert np.max(np.abs(result.jac)) < 1e-3
    r, tilt = start + scale * result.x
    angle = 2 * np.degrees(np.arcsin(np.sqrt(3) / 2 * abs(np.sin(tilt))))
    return r * BOHR_NM, angle


shape = {}
for name, symbol, charge, r_start in [("SiH3-", "Si", -1, 0.152),
                                      ("PH3", "P", 0, 0.142),
                                      ("SiH3+", "Si", 1, 0.147)]:
    length, shape[name] = optimize(symbol, charge, r_start)
    print(f"{name} optimized: bond {length:.4f} nm, angle {shape[name]:.1f} degrees")
assert shape["SiH3-"] < 109.5 and shape["PH3"] < 109.5
assert shape["SiH3+"] > 119.0

# Neglected effect 1: incomplete transfer, in a neutral unit with Ca:Si = 1:2
u = pyramid(ANGLE)
upper = np.array([0, 0, D_CASI])
atoms = [("Ca", np.zeros(3)), ("Si", upper), ("Si", -upper)]
atoms += [("H", -upper + D_SIH * v) for v in u]
atoms += [("H", upper - D_SIH * v) for v in u]
mol, mf = solve(atoms)
_, shares, _, charges = localize(mol, mf)
population = np.sum(mf.make_rdm1() * mol.intor("int1e_ovlp"), axis=1)
a, b = mol.aoslice_by_atom()[0, 2:]
mulliken = mol.atom_charge(0) - population[a:b].sum()
donors = np.argsort(shares[:, 0])[-2:]
si_share = shares[donors, 1:3].max(axis=1).mean()
ca_share = shares[donors, 0].mean()
print(f"Ca(SiH3)2: Ca charge {charges[0]:.2f} e (IAO), {mulliken:.2f} e (Mulliken)")
print(f"Ca(SiH3)2 lone pair: share of Si {si_share:.3f}, share of Ca {ca_share:.3f}")
assert 0 < charges[0] < 2 and 0 < mulliken < 2
assert si_share > ca_share

# Neglected effect 2: lone pairs on neighbouring Si atoms couple into a band.
# This is an illustration only: t comes from an unbound bare dianion and depends
# on the setup, and the larger coupling of lone pairs to Si-Si bonds is omitted.
second = D_SISI * u[0]
atoms = [("Si", np.zeros(3)), ("Si", second)]
atoms += [("H", D_SIH * v) for v in u[1:]]
atoms += [("H", second - D_SIH * v) for v in u[1:]]
mol, mf = solve(atoms, -2)
orbitals, shares, _, _ = localize(mol, mf)
pair = [int(np.argmax(shares[:, 0])), int(np.argmax(shares[:, 1]))]
assert pair[0] != pair[1] and min(shares[pair[0], 0], shares[pair[1], 1]) > 0.8
fock = orbitals.T @ mf.get_fock() @ orbitals
t = fock[pair[0], pair[1]] * EV

cells = 6
net = np.zeros((2 * cells**2, 2 * cells**2))
for i in range(cells):
    for j in range(cells):
        first = 2 * (i * cells + j)
        for di, dj in [(0, 0), (-1, 0), (0, -1)]:
            other = 2 * (((i + di) % cells) * cells + (j + dj) % cells) + 1
            net[first, other] = net[other, first] = t
levels = np.linalg.eigvalsh(net)
width = levels[-1] - levels[0]
assert abs(width - 6 * abs(t)) < 1e-8
print(f"Lone-pair coupling |t| in the bare model dianion: {abs(t):.3f} eV")
print(f"Level spread of the lone-pair-only honeycomb model (not a bandwidth estimate for the crystal): {width:.2f} eV")

print("verified")
```

Running it gives:

```
Level: Hartree-Fock, basis def2-svp
Input Si-Si 0.240 nm, Si-H 0.148 nm, Ca-Si 0.300 nm
Input bond angle in the layer: 104.0 degrees
Valence electrons per CaSi2: 10 ; per Si after transfer: 5
Octet count per Si: bonds 3 , lone pairs 1
Ca ionization energy 1: 5.13 eV
Ca ionization energy 2: 11.26 eV
Ca ionization energy 3: 50.77 eV
SiH4: N = 4, bonds found 4, lone pairs found 0
[Si(SiH3)3]-: N = 5, bonds found 3, lone pairs found 1
  mean bond index to the three Si: 1.023
  largest share of centre in one orbital (localization may be incomplete): 0.943
  mean share of centre in a bond (localization may be incomplete): 0.443
P(SiH3)3: N = 5, bonds found 3, lone pairs found 1
  mean bond index to the three Si: 0.990
  largest share of centre in one orbital (localization may be incomplete): 0.819
  mean share of centre in a bond (localization may be incomplete): 0.628
H2S: N = 6, bonds found 2, lone pairs found 2
HCl: N = 7, bonds found 1, lone pairs found 3
Control [Si(SiH3)3]+: bonds found 3, lone pairs found 0
SiH3- optimized: bond 0.1548 nm, angle 95.1 degrees
PH3 optimized: bond 0.1413 nm, angle 95.3 degrees
SiH3+ optimized: bond 0.1460 nm, angle 120.0 degrees
Ca(SiH3)2: Ca charge 1.48 e (IAO), 0.63 e (Mulliken)
Ca(SiH3)2 lone pair: share of Si 0.857, share of Ca 0.138
Lone-pair coupling |t| in the bare model dianion: 0.814 eV
Level spread of the lone-pair-only honeycomb model (not a bandwidth estimate for the crystal): 4.89 eV
verified
```
